# Choosing the stopping time in temperature-accelerated dynamics of a defect: a program that tests the result

```python
"""
Temperature-accelerated dynamics (TAD) for one defect state.

Result under test: first attempt times t_hot of independent Arrhenius
pathways, mapped by t_cold = t_hot*exp(E*(1/kT_cold - 1/kT_hot)), give the
correct cold escape when the hot run stops at
  t_stop = (ln(1/delta)/nu_min)**(1-T_cold/T_hot) * t_short**(T_cold/T_hot).
E: barrier (eV); nu: prefactor (1/s); nu_min: assumed lower bound on nu;
t_short: smallest extrapolated time so far (s); delta: allowed chance that
one given pathway is missed although it would have won.
Model: vacancy beside a solute in fcc nickel, rough round parameters.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import kstest

KB = const.k / const.e                       # eV/K
T_HOT, T_COLD = 1400.0, 500.0                # K
B_HOT, B_COLD = 1 / (KB * T_HOT), 1 / (KB * T_COLD)
D_BETA = B_COLD - B_HOT
NU_MIN, DELTA = 1e12, 0.05
LOG_D = np.log(1 / DELTA)
rng = np.random.default_rng(20240)


def rates(nu, barrier, beta):
    return np.asarray(nu) * np.exp(-beta * np.asarray(barrier))


def stop_time(t_short):
    q = T_COLD / T_HOT
    return (LOG_D / NU_MIN) ** (1 - q) * t_short ** q


def tad_escape(times, kinds, stretch):
    """TAD on a stream of attempts; it never sees the prefactors."""
    short, stop, winner = np.inf, np.inf, -1
    seen, rows = set(), []
    for count, (t, kind) in enumerate(zip(times, kinds)):
        if t > stop:
            return winner, short, stop, rows, count
        if kind in seen:
            continue                         # a repeat extrapolates later
        seen.add(kind)
        cold = t * stretch[kind]
        if cold < short:
            short, winner = cold, kind
            stop = stop_time(short)
        rows.append((t, kind, cold, stop))
        if stop <= t:
            return winner, short, t, rows, count + 1
    raise RuntimeError("event stream too short")


def ensemble(nu, barrier, runs, n_events=300):
    """Hot Poisson streams; each is continued past its stop to find misses."""
    k_hot = rates(nu, barrier, B_HOT)
    cumulative = np.cumsum(k_hot / k_hot.sum())[:-1]
    stretch = np.exp(np.asarray(barrier) * D_BETA)
    winners, colds, stops, missed, shown = [], [], [], 0, None
    for _ in range(runs):
        times = np.cumsum(rng.standard_exponential(n_events)) / k_hot.sum()
        kinds = np.searchsorted(cumulative, rng.random(n_events))
        win, cold, stop, rows, count = tad_escape(
            times.tolist(), kinds.tolist(), stretch)
        best = np.inf
        for i in range(len(k_hot)):
            hit = kinds == i
            assert hit.any()
            best = min(best, times[hit.argmax()] * stretch[i])
        missed += best < cold * (1 - 1e-10)
        winners.append(win)
        colds.append(cold)
        stops.append(stop)
        if shown is None and len(rows) == 3 and rows[-1][1] == 0 and win == 0:
            shown = (rows, cold, stop, count)
    return (np.array(winners), np.array(colds), np.array(stops),
            missed / runs, shown)


def miss_by_quadrature(nu, barrier):
    """Two pathways: one is seen, the other comes after the stop and wins."""
    k_hot = rates(nu, barrier, B_HOT)
    cells = 400000
    du = 40.0 / cells
    u = (np.arange(cells) + 0.5) * du
    total = 0.0
    for a, b in ((0, 1), (1, 0)):
        t = u / k_hot[a]
        cold = t * np.exp(barrier[a] * D_BETA)
        stop = np.maximum(t, stop_time(cold))
        last = cold * np.exp(-barrier[b] * D_BETA)
        gap = np.exp(-k_hot[b] * stop) - np.exp(-k_hot[b] * last)
        total += np.sum(np.exp(-u) * np.maximum(gap, 0)) * du
    return total


# Path counts from the fcc lattice (vectors in units of a/2); one barrier for
# all seven separating jumps is a model assumption, not a symmetry
neighbours = [np.array(v) for v in itertools.product((-1, 0, 1), repeat=3)
              if np.dot(v, v) == 2]
solute = neighbours[0]
distance2 = [int(np.dot(v - solute, v - solute)) for v in neighbours]
mult = np.array([distance2.count(0), distance2.count(2),
                 sum(d > 2 for d in distance2)])
assert mult.tolist() == [1, 4, 7]

names = ["exchange", "rotation", "separation"]
E = np.array([1.00, 1.15, 1.30])
nu_single = np.array([4e12, 1e13, 3e13])
nu = mult * nu_single
k_hot, k_cold = rates(nu, E, B_HOT), rates(nu, E, B_COLD)

# Stopping time against a numerical root of the survival condition
for t_short in (1e-6, 1e-3, 1.0, 1e4):
    def excess(log_t):
        t = np.exp(log_t)
        ceiling = np.log(t_short / t) / D_BETA
        return np.exp(-NU_MIN * np.exp(-B_HOT * ceiling) * t) - DELTA
    root = np.exp(brentq(excess, np.log(1e-16), np.log(t_short), xtol=1e-13))
    assert abs(root / stop_time(t_short) - 1) < 1e-8

# Worst miss probability of a single pathway, scanned over barrier and nu
e_scan = np.linspace(0.3, 1.8, 30001)
worst_values = []
for t_short in (1e-3, 1.0):
    by_nu = []
    for factor in (1, 1.5, 3, 10, 100):
        kh = rates(factor * NU_MIN, e_scan, B_HOT)
        reach = t_short * np.exp(-e_scan * D_BETA)
        by_nu.append(np.max(np.exp(-kh * stop_time(t_short))
                            - np.exp(-kh * reach)))
    assert np.all(np.diff(by_nu) < 0) and by_nu[0] < DELTA
    worst_values.append(by_nu[0])
assert abs(worst_values[0] - worst_values[1]) < 1e-5
worst = worst_values[0]
x = np.linspace(1, 5, 400001)
universal = np.max(np.exp(-LOG_D * x) - np.exp(-LOG_D * x ** (T_HOT / T_COLD)))
assert abs(universal - worst) < 1e-5

# TAD ensemble against direct low-temperature kinetics
RUNS = 40000
winners, colds, stops, miss_ni, shown = ensemble(nu, E, RUNS)
share_tad = np.bincount(winners, minlength=3) / RUNS
share_cold = k_cold / k_cold.sum()
share_hot = k_hot / k_hot.sum()
sigma = np.sqrt(share_cold * (1 - share_cold) / RUNS)
assert np.all(abs(share_tad - share_cold) < 4.5 * sigma + miss_ni)
assert abs(colds.mean() * k_cold.sum() - 1) < 4.5 / np.sqrt(RUNS) + 0.005
p_value = kstest(colds * k_cold.sum(), "expon").pvalue
assert p_value > 1e-3
assert miss_ni < len(E) * DELTA
assert np.max(abs(share_hot - share_cold)) > 0.3

# Missed winners: two pairs, the second path at the minimum prefactor or below
pair_E, pair_nu = np.array([1.30, 1.05]), np.array([3e13, NU_MIN])
bad_E, bad_nu = np.array([1.30, 0.95]), np.array([3e13, NU_MIN / 10])
miss_pair, miss_bad = (miss_by_quadrature(pair_nu, pair_E),
                       miss_by_quadrature(bad_nu, bad_E))
sim_pair = ensemble(pair_nu, pair_E, 40000)[3]
sim_bad = ensemble(bad_nu, bad_E, 10000)[3]
for exact, sampled, n in ((miss_pair, sim_pair, 40000),
                          (miss_bad, sim_bad, 10000)):
    assert abs(exact - sampled) < 4.5 * np.sqrt(exact * (1 - exact) / n)
assert miss_pair < 2 * worst and miss_bad > DELTA


# Neglected effects
def anharmonic_ratio(barrier, beta):
    """Full / harmonic transition-state rate, cosine barrier of period 1."""
    z = quad(lambda s: np.exp(-beta * barrier / 2
                              * (1 - np.cos(2 * np.pi * s))), -0.5, 0.5)[0]
    curvature = barrier / 2 * (2 * np.pi) ** 2
    return np.sqrt(2 * np.pi / (beta * curvature)) / z


anh_hot, anh_cold = (anharmonic_ratio(E[0], b) for b in (B_HOT, B_COLD))
for ratio, b in ((anh_hot, B_HOT), (anh_cold, B_COLD)):
    assert abs(ratio - (1 - 1 / (4 * b * E[0]))) < 1 / (b * E[0]) ** 2
top_freq = 5e12                              # Hz, rough
tunnel = (const.h * top_freq / (const.k * T_COLD)) ** 2 / 24
relax = 1e-12                                # s, rough
overlap = k_hot.sum() * relax
lattice_a, bulk, expansion, vol_fraction = 0.352e-9, 180e9, 1.3e-5, 0.1
strain = expansion * (T_HOT - T_COLD)
shift_cell = (3 * bulk * strain * vol_fraction * lattice_a ** 3 / 4) / const.e
curie = 630.0                                # K, rough
shift_mag = KB * curie


def time_error(shift):
    """True / extrapolated mean time if the hot run and the barrier search
    both see a barrier lower by shift."""
    hot_mean = 1 / rates(nu[0], E[0] - shift, B_HOT)
    extrapolated = hot_mean * np.exp((E[0] - shift) * D_BETA)
    return 1 / rates(nu[0], E[0], B_COLD) / extrapolated


for s in (shift_cell, shift_mag):
    assert abs(time_error(s) / np.exp(s * B_COLD) - 1) < 1e-9

print(f"T_hot, T_cold = {T_HOT:.0f}, {T_COLD:.0f} K")
print(f"kT_hot, kT_cold = {1/B_HOT:.5f}, {1/B_COLD:.5f} eV")
print(f"delta beta = {D_BETA:.4f} 1/eV")
print(f"nu_min = {NU_MIN:.1e} 1/s; delta = {DELTA}; ln(1/delta) = {LOG_D:.4f}")
for i, name in enumerate(names):
    print(f"{name}: paths {mult[i]}, E = {E[i]:.2f} eV, "
          f"nu per path = {nu_single[i]:.1e} 1/s")
    print(f"  class rate hot {k_hot[i]:.3e}, cold {k_cold[i]:.3e} 1/s")
    print(f"  stretch factor exp(E*delta beta) = {np.exp(E[i]*D_BETA):.4e}")
    print(f"  share: hot {share_hot[i]:.4f}, cold {share_cold[i]:.4f}, "
          f"TAD {share_tad[i]:.4f}")
assert shown is not None
rows, cold, stop, count = shown
print("Selected run (exchange seen last, yet wins):")
for t, kind, c, s in rows:
    print(f"  {names[kind]}: t_hot {t*1e9:.4f} ns, t_cold {c*1e3:.4f} ms, "
          f"t_stop {s*1e9:.4f} ns")
print(f"  stopped at {stop*1e9:.4f} ns after {count} attempts")
print(f"  barrier ceiling E* at stop = {np.log(cold/stop)/D_BETA:.4f} eV")
print(f"  time gain of this run = {cold/stop:.3e}")
print(f"Ensemble: {RUNS} runs")
print(f"  mean cold time: TAD {colds.mean()*1e3:.4f} ms, "
      f"direct {1e3/k_cold.sum():.4f} ms")
print(f"  KS p-value for exponential law = {p_value:.3f}")
print(f"  mean hot run = {stops.mean()*1e9:.4f} ns")
print(f"  mean time gain (ratio of means) = {colds.mean()/stops.mean():.3e}")
print(f"  missed winners = {miss_ni:.5f}; bound N*delta = {len(E)*DELTA:.2f}")
print(f"Worst single-path miss probability (nu >= nu_min) = {worst:.5f}")
print(f"Pair with second path at nu_min (1.30, {pair_E[1]:.2f} eV): missed, "
      f"quadrature {miss_pair:.5f}, runs {sim_pair:.5f}")
print(f"Pair with second path at nu_min/10 (1.30, {bad_E[1]:.2f} eV): missed, "
      f"quadrature {miss_bad:.4f}, runs {sim_bad:.4f}")
print("Neglected effects, exchange path (rough inputs):")
print(f"  full/harmonic rate (cosine): hot {anh_hot:.4f}, cold {anh_cold:.4f}")
print(f"  tunnelling at {top_freq/1e12:.0f} THz, cold: +{100*tunnel:.2f} %")
print(f"  attempts (all paths) per {relax*1e12:.0f} ps relaxation = {overlap:.4f}")
print(f"  expansion {expansion:.1e} 1/K, strain {100*strain:.2f} %")
print(f"  bulk modulus {bulk/1e9:.0f} GPa, a = {lattice_a*1e9:.3f} nm, "
      f"migration volume {vol_fraction} atomic")
print(f"  hot-cell barrier shift {shift_cell:.4f} eV: "
      f"time factor {time_error(shift_cell):.2f}")
print(f"  k_B*T_Curie ({curie:.0f} K) = {shift_mag:.4f} eV: "
      f"time factor {time_error(shift_mag):.2f}")
print("done: every assertion held")
```

Running it gives:

```
T_hot, T_cold = 1400, 500 K
kT_hot, kT_cold = 0.12064, 0.04309 eV
delta beta = 14.9201 1/eV
nu_min = 1.0e+12 1/s; delta = 0.05; ln(1/delta) = 2.9957
exchange: paths 1, E = 1.00 eV, nu per path = 4.0e+12 1/s
  class rate hot 1.005e+09, cold 3.330e+02 1/s
  stretch factor exp(E*delta beta) = 3.0180e+06
  share: hot 0.1212, cold 0.7367, TAD 0.7367
rotation: paths 4, E = 1.15 eV, nu per path = 1.0e+13 1/s
  class rate hot 2.899e+09, cold 1.025e+02 1/s
  stretch factor exp(E*delta beta) = 2.8293e+07
  share: hot 0.3495, cold 0.2267, TAD 0.2261
separation: paths 7, E = 1.30 eV, nu per path = 3.0e+13 1/s
  class rate hot 4.390e+09, cold 1.655e+01 1/s
  stretch factor exp(E*delta beta) = 2.6523e+08
  share: hot 0.5293, cold 0.0366, TAD 0.0372
Selected run (exchange seen last, yet wins):
  separation: t_hot 0.0407 ns, t_cold 10.8046 ms, t_stop 7.7581 ns
  rotation: t_hot 0.1769 ns, t_cold 5.0052 ms, t_stop 5.8939 ns
  exchange: t_hot 0.5931 ns, t_cold 1.7900 ms, t_stop 4.0824 ns
  stopped at 4.0824 ns after 39 attempts
  barrier ceiling E* at stop = 0.8707 eV
  time gain of this run = 4.385e+05
Ensemble: 40000 runs
  mean cold time: TAD 2.2092 ms, direct 2.2121 ms
  KS p-value for exponential law = 0.476
  mean hot run = 3.9157 ns
  mean time gain (ratio of means) = 5.642e+05
  missed winners = 0.00000; bound N*delta = 0.15
Worst single-path miss probability (nu >= nu_min) = 0.02068
Pair with second path at nu_min (1.30, 1.05 eV): missed, quadrature 0.00718, runs 0.00665
Pair with second path at nu_min/10 (1.30, 0.95 eV): missed, quadrature 0.3245, runs 0.3240
Neglected effects, exchange path (rough inputs):
  full/harmonic rate (cosine): hot 0.9651, cold 0.9888
  tunnelling at 5 THz, cold: +0.96 %
  attempts (all paths) per 1 ps relaxation = 0.0083
  expansion 1.3e-05 1/K, strain 1.17 %
  bulk modulus 180 GPa, a = 0.352 nm, migration volume 0.1 atomic
  hot-cell barrier shift 0.0430 eV: time factor 2.71
  k_B*T_Curie (630 K) = 0.0543 eV: time factor 3.53
done: every assertion held
```
